Minimizing Feynman's Polaron Free Energy with Stable Imaginary-Time Quadrature

**1. The physical question**

An electron in the conduction band of a resistive-switching oxide such as rutile TiO₂ polarizes the ions around it and moves with that polarization. The coupling is neither weak enough for first-order perturbation theory to be trusted unexamined nor strong enough for a static potential well. At the temperature of use, the thermal motion of the electron and thermal phonons matter too, in a proportion set by the phonon energy. How far does the polarization lower the electron's free energy?

Feynman's variational method gives an upper bound with two parameters. Its numerical difficulty is an integral over imaginary time with an endpoint singularity, widely separated time scales and hyperbolic functions that overflow. This section derives the bound, a quadrature with controlled error, and the two coupling limits against which the minimum is tested.

**2. Model and retarded action**

The model has one electron in an isotropic parabolic band, coupled linearly to one dispersionless longitudinal optical (LO) mode of frequency ω. We set ħ = m = ω = 1, with m the band mass. Energies are then in ħω and lengths in ℓ = √(ħ/mω). The interaction is Σ_k (V_k a_k e^{ik·x} + h.c.), with

Σ_k |V_k|² e^{ik·r} = α/(√2 r).

Let β = ħω/k_BT. The interaction is linear in the phonon operators, so averaging over free phonons gives the exponential of half its two-time correlation. For a time difference u and occupation n = 1/(e^β − 1), each mode contributes

D(u) = (1+n)e^{−u} + n e^{u} = (e^{−u} + e^{−(β−u)})/(1 − e^{−β}).

The electron therefore has the action

S = ½∫ẋ² dτ − (α/2√2) ∬ D(|τ−σ|)/|x_τ − x_σ| dτ dσ.

Free energies F are measured from the free electron plus free phonons.

**3. The variational bound**

The trial action replaces the Coulomb memory by a harmonic one:

S₀ = ½∫ẋ² dτ + (C/2)∬ K_w(|τ−σ|) |x_τ − x_σ|² dτ dσ,
K_w(u) = (e^{−wu} + e^{−w(β−u)})/(1 − e^{−βw}),  C = w(v²−w²)/4,  v > w > 0.

Since Z = Z₀⟨e^{−(S−S₀)}⟩₀ with real positive weights, convexity of the exponential gives Z ≥ Z₀ e^{−⟨S−S₀⟩₀}, hence

F ≤ F₀ + ⟨S−S₀⟩₀/β.

Expand x(τ) = Σ x_n e^{iν_nτ} with ν_n = 2πn/β. Each exponential in K_w contributes w/(ν²+w²) to its cosine transform, so the transform is 2w/(ν²+w²). The memory action becomes

βC Σ |x_n|² [2/w − 2w/(ν_n²+w²)] = (β/2) Σ |x_n|² (v²−w²)ν_n²/(ν_n²+w²).

Adding the kinetic part (β/2)Σν_n²|x_n|² gives

S₀ = (β/2) Σ λ_n|x_n|²,  λ_n = ν_n²(ν_n²+v²)/(ν_n²+w²),

so ⟨|x_n|²⟩ = 1/(βλ_n) per Cartesian component for n ≠ 0. Three averages follow.

First, relative to the free electron, each n ≥ 1 contributes (ν_n²+w²)/(ν_n²+v²) per component to the partition function. With sinh y/y = Π(1+y²/π²n²),

F₀ = (3/β){ln[sinh(βv/2)/sinh(βw/2)] − ln(v/w)}.

Second, the mean memory action per unit time is (3/β)(v²−w²) Σ_{n≥1} 1/(ν_n²+v²). The logarithmic derivative of the same product gives

Σ_{n≥1} 2v/(ν_n²+v²) = (β/2)h(v),  h(v) = coth(βv/2) − 2/(βv),

and the mean is (3/4)(v²−w²)h(v)/v.

Third, the variance of one displacement component is s²(u) = Σ_{n≠0} 2(1−cos ν_nu)/(βλ_n). Partial fractions give

1/λ_n = (w²/v²)/ν_n² + (1−w²/v²)/(ν_n²+v²).

Inverting the transform of K_v turns the second part into [K_v(0) − K_v(u)]/v, whose numerator factorizes:

Q(u) = K_v(0) − K_v(u) = (1−e^{−vu})(1−e^{−v(β−u)})/(1−e^{−βv}).

The first part is the limit v → 0 of Q/v, namely u(1−u/β). Thus

s²(u) = (w²/v²)u(1−u/β) + (1−w²/v²)Q(u)/v.

For a Gaussian displacement,

⟨1/r⟩ = ∫₀^∞ 4πr e^{−r²/2s²} dr/(2πs²)^{3/2} = √(2/π)/s.

The Coulomb term is then −(α/2√π)∫₀^β D/s du. The integrand is symmetric about β/2, so the bound is

F(v,w) = F₀ − (3/4)(v²−w²)h(v)/v − (α/√π)∫₀^{β/2} D(u)/s(u) du.  (1)

At T = 0, F₀ → 3(v−w)/2, h → 1 and D → e^{−u}. The first two terms combine as (3(v−w)/4v)(2v−v−w), so

E(v,w) = 3(v−w)²/(4v) − (α/√π)∫₀^∞ e^{−u}/s(u) du.  (2)

The three trial averages were tested against a path integral cut into 4096 time slices, at v = 4, w = 2.5, β = 3.8682. They agreed within 10⁻⁵.

**4. Quadrature and its errors**

*Rounding.* A direct evaluation of Q uses

[cosh(βv/2) − cosh(v(β/2−u))]/sinh(βv/2).

For small u the difference is about vu sinh(βv/2), while each term carries a relative rounding error of order ε ≈ 10⁻¹⁶. For moderate βv the relative error of Q is therefore of order ε/(vu). At v = 4, u = 10⁻¹⁰, β = 3.87 this predicts a few times 10⁻⁷; the measured value is 4.5×10⁻⁷. For βv ≫ 1 the rounding of the argument v(β/2−u) is magnified by about βv/2, so the error grows to order εβ/u; at β = 300 it is near 10⁻⁴. Such times carry little weight in the integral, so this loss is mild: a few parts in 10⁹ or less at v = 4, w = 2.5 for β = 0.1, 3.9, 40 and 300. Overflow is not: at β = 400, v = 4 the direct form contains cosh 800 and returns no finite number.

The factorized Q needs only 1−e^{−y}, which the library function expm1 supplies to full relative accuracy. At the same small u its error is 4.7×10⁻¹⁷. Both terms of s² are positive, as is every term of the quadrature sum, so no later cancellation magnifies the error. The subtraction 1−w²/v² loses relative accuracy when v ≈ w, but the whole term containing it is then only a small part of s².

*Endpoint.* For u → 0, Q/v → u and s² → u, so the integrand behaves as u^{−1/2}. Setting u = x² gives du/s = 2x dx/s → 2dx, which is smooth. Gauss quadrature directly in u on [0, L] leaves a region of order L/n² near zero unresolved, which holds about 2√L/n of the integral. For L = 40, n = 240 this is 0.05, or 3% of √π, the integral of e^{−u}u^{−1/2}. The actual error is 1.3%.

*Range.* The upper limit is u_max = min(β/2, 40). If it cuts the integral, the omitted integrand is suppressed by at least about e^{−40} ≈ 4×10⁻¹⁸.

*Short times.* Q varies over a time 1/v, which becomes small at strong coupling. In x, we place panel edges at X, X/2, …, X/2¹¹ and 0, with X = √u_max, and use 20 Gauss nodes on each of the 12 panels.

The convergence can be estimated at T = 0 for w²/v² → 0. Then 1/s has branch points where vx² = 2πim. For every v and m these lie on rays at 45° to the real axis (and their mirror images). Map the panel [a, 2a] to [−1, 1]. A point of the ray becomes z = q − 3 + iq, and its summed distance to the ends is

√((q−4)²+q²) + √((q−2)²+q²) ≥ 2√5.

The largest ellipse free of singularities thus has semiaxes √5 and 2. Gauss quadrature with N nodes converges as ρ^{−2N} with ρ = √5+2 ≈ 4.24, apart from a prefactor. For N = 20 that is about 10⁻²⁵, independent of v. The innermost panel is the exception: it must satisfy v(X/2¹¹)² ≲ 1, or v ≲ 10⁵ when u_max = 40.

The measured relative errors of the integral at T = 0 are 1.1×10⁻¹⁶ at v = w and 3.6×10⁻¹⁶ at v = 900, w = 1. The second is relative to a 40-digit calculation.

**5. Minimization**

The nodes do not depend on v and w, so the discrete free energy is smooth and has an exact gradient. Write G = u(1−u/β) − Q/v. Then

∂s²/∂w = 2wG/v²,
∂s²/∂v = −2w²G/v³ + (1−w²/v²)(Q′/v − Q/v²),
Q′ = ∂Q/∂v = Q[u/(e^{vu}−1) + (β−u)/(e^{v(β−u)}−1) − β/(e^{βv}−1)].

Since (3/β) d/dy ln[sinh(βy/2)/y] = (3/2)h(y), the gradient is, with the integrals taken from 0 to β/2 as in (1),

F_w = −(3/2)h(w) + (3w/2v)h(v) + (α/2√π)∫D s^{−3} ∂_w s² du,
F_v = (3/2)h(v) − (3/4)[(1+w²/v²)h(v) + (v−w²/v)h′(v)] + (α/2√π)∫D s^{−3} ∂_v s² du.

The algorithm is:

1. Fix the nodes for the given β. Start from w = 1+2/(1+α²/40) and v−w = 2α/9+4α²/(9π).
2. Minimize F/α² over p = ln w and q = ln(v−w), which enforces v > w > 0. The gradient is [w(F_v+F_w), (v−w)F_v]/α². Use a quasi-Newton (BFGS) search.
3. Solve for a zero of this gradient from the point found, keeping the better point. Accept it if both components are below 10⁻⁸ and F lies below its value at v = w. These two tests alone can be passed far from the minimum, because F is constant along v = w and the second component carries the factor v−w: at α = 1.40, β = 3.87, v−w = 10⁻⁸ both pass with F = −1.573 instead of −1.611. Check also that v−w has not collapsed towards zero.

Near a minimum with Hessian H, a residual gradient g raises the energy by ½gᵀH⁻¹g, so the energy is more accurate than the parameters. A small gradient does not prove a global minimum. For the worked example, an independent derivative-free search on the hyperbolic form with adaptive quadrature gave the same free energy, −1.61149.

**6. Weak coupling**

Put v = w(1+δ) with small δ in (2). Then w²/v² ≈ 1−2δ, and to first order

s² = u − 2δ[u − (1−e^{−wu})/w],
1/s = u^{−1/2} + δu^{−3/2}[u − (1−e^{−wu})/w].

Let J(w) = ∫₀^∞ e^{−u}(1−e^{−wu})u^{−3/2} du. Since J(0) = 0 and dJ/dw = √(π/(1+w)), J = 2√π(√(1+w)−1). With P = J/(w√π),

E = −α − αδ(1−P) + (3/4)wδ².

Minimizing over δ gives δ = 2α(1−P)/(3w) and E = −α − α²(1−P)²/(3w). The neglected terms are of order α³. With q = √(1+w),

(1−P)²/w = (q−1)/(q+1)³.

Its derivative vanishes when q+1 = 3(q−1), so q = 2, w = 3 and the ratio is 1/27. Therefore

E = −α − α²/81 + O(α³),  v−w = 2α/9 + O(α²).

To test this, let c(α) = −(E+α)/α² at the numerical minimum. The combination 2c(0.02) − c(0.04) removes the error linear in α. It gives 0.0123456, against 1/81 = 0.0123457. The parameters extrapolate to w = 3.0000 and (v−w)/α = 0.2222.

The true energy shares the term −α. Indeed Σ_k|V_k|² becomes (√2α/π)∫dk, and second-order perturbation theory gives

−(√2α/π)∫₀^∞ dk/(1+k²/2) = −α.

The α² term is different. With D_k = 1+k²/2 and D_kq = 2+(k+q)²/2 (vector sum), fourth-order perturbation theory gives

E₄ = αΣ_k|V_k|²/D_k² − Σ_{k,q}|V_k|²|V_q|²[1/D_k² + 1/(D_kD_q)]/D_kq.

The first term corrects the normalization; the brackets hold the two orders in which two phonons can be absorbed. Numerically E₄ = −0.0159α². The bound misses 0.0036α² at this order.

**7. Strong coupling**

Here v ≫ 1 while w stays of order one. To the order needed,

vs² = 1−e^{−vu} + w²u/v.

The last term changes ∫e^{−u}/s du by the relative amount −(w²/2v)∫ue^{−u}du = −w²/(2v). The short-time region adds (1/v)∫₀^∞[(1−e^{−y})^{−1/2}−1]dy. With t = √(1−e^{−y}) and dy = 2t dt/(1−t²), this integral is

∫₀¹ 2(1−t)/(1−t²) dt = ∫₀¹ 2/(1+t) dt = 2 ln 2.

Hence, up to terms that vanish as v → ∞,

E = (3/4)v − (3/2)w − α√(v/π) − (α/√(πv))(2 ln 2 − w²/2).

The leading terms are stationary at √v₀ = 2α/(3√π), or v₀ = 4α²/(9π), where they equal α²/(3π) − 2α²/(3π) = −α²/(3π). A finite shift of v changes the energy only by O(1/v₀), so the constant may be evaluated at v₀. There α/√(πv₀) = 3/2, and the constant is −3w/2 − 3 ln 2 + 3w²/4. It is smallest at w = 1:

E = −α²/(3π) − 3 ln 2 − 3/4 + O(α⁻²).

For the shift of v, set b = 2 ln 2 − ½. Stationarity reads v − √(v₀v) + b√(v₀/v) = 0. With v = v₀+η this gives η/2 + b = 0, so η = 1 − 4 ln 2 ≈ −1.7726.

Minima at α = 40 and 80, combined to cancel the α⁻² error, give a constant of −2.8294, equal to the predicted value to the digits shown. They also give w → 1.0000 and a shift of −1.7726.

The leading coefficient is not that of the true energy. A product of an electron wave function φ and displaced phonons has, after lengths are scaled by 1/α, the Pekar energy

E/α² = ½∫|∇φ|² − (1/√2)∬|φ(x)|²|φ(y)|²/|x−y|.

A Gaussian φ reproduces −1/(3π) = −0.10610. The numerical radial minimum is −0.10851. This is also variational, so the leading Feynman coefficient underestimates the binding by at least 2.2%.

At α = 7 the minimum is −8.1127, while the weak and strong formulas give −7.6049 and −8.0285; they miss it by 6.3% and 1.0% of its value. At α = 1 the strong formula gives −2.9355, far below the energy −1 − 0.0159 ≈ −1.016 from fourth-order perturbation theory: a truncated expansion of a bound is not itself a bound.

**8. Finite temperature and rutile TiO₂**

At first order in α the trial correction drops out and s² = u(1−u/β). Substituting u = β(1−cos θ)/2 turns (1) into

F₁ = −(α/2√π)√β ∫₀^π cosh((β/2)cos θ)dθ/sinh(β/2) = −(α/2)√(πβ) I₀(β/2)/sinh(β/2),

where I₀ is the modified Bessel function. For β → ∞, F₁ → −α. For β → 0, F₁ → −α√(π/β), so the free energy falls as temperature rises. This is a thermodynamic shift, not a deeper trap level. For the inputs below at 300 K the internal energy d(βF)/dβ is −1.31ħω, above the T = 0 value −1.43ħω, so the fall of F is entropic. Of the first-order shift of 17 meV, about 14 meV comes from the thermal spread of electron momenta and about 3 meV from the phonon occupation n = 0.021. This order depends on the mode: for a 50 meV mode at 300 K, with n = 0.17, the two parts are about 17 and 20 meV.

The coupling follows from electrostatics. The phonon-mediated attraction of two static electrons, √2αħωℓ/r, must equal e²(1/ε∞−1/ε₀)/(4πϵ₀r), with ϵ₀ the vacuum permittivity. In terms of the Rydberg energy Ry and the band mass m in electron masses, α = (1/ε∞−1/ε₀)√(Ry m/ħω). Rough typical inputs for rutile are ε∞ = 7, ε₀ = 120, ħω = 100 meV and m = 0.8. Then

α = (0.14286 − 0.00833)√(13.606×0.8/0.100) = 1.40,

and ℓ = 0.976 nm. At T = 0 the minimum is −1.430ħω = −143 meV. The fourth-order comparison suggests that the true energy lies lower by about 0.0036α²ħω ≈ 0.7 meV, so the variational error is small here. The same comparison of α² terms at 300 K gives about 0.8 meV.

At 300 K, β = 3.868 and the minimum is at v = 3.01, w = 2.50. It gives F = −1.611ħω = −161 meV, against −1.573ħω at first order. At 400 K, F = −172 meV.

The trial action also describes an electron bound by a spring to a fictitious mass M = v²/w²−1. Integrating out that mass gives memory strength Mw³/4 = C. The reduced mass is (v²−w²)/v², so the rms separation is

R = ℓ√[3v coth(βv/2)/(2(v²−w²))] = 1.23 nm.

This length describes the trial spring, not the polarization cloud itself: at weak coupling it grows as α^{−1/2}. To first order in α at T = 0, the induced charge around the electron varies as e^{−√2r/ℓ}/r, with rms radius √3ℓ = 1.69 nm. At finite temperature its mean square radius is 3∫D s² du/∫D du, which at 300 K gives 1.23 nm at first order and 1.12 nm at the variational minimum. Below, R serves only as a length of the right order.

Real devices depart from the model in several ways, which can be sized for these inputs. With the other inputs fixed, band masses of 0.6 and 1.2 give −139 and −199 meV at 300 K. These values frame the rough mass anisotropy. Moving all coupling to a 50 meV mode gives −140 meV. The dielectric constants also depend on direction: rough pairs (ε∞, ε₀) of (6.8, 86) and (8.4, 170) give −162 and −135 meV, and the second pair with m = 0.6 and the 50 meV mode gives −101 meV. A lattice cutoff k_c = (6π²/V_cell)^{1/3}, with cell edges of about 0.46 and 0.30 nm, removes 9.4% of the first-order energy at T = 0. Together these make tens of meV the realistic uncertainty, far above the numerical error.

A field of 0.1 MV/cm, a rough reading condition, changes the electron's energy by 12 meV across R. At 1 MV/cm the change is 123 meV, comparable with |F|, and an equilibrium zero-field result no longer describes the electron. The single-electron picture also needs densities well below the band density of states, 1.8×10¹⁹ cm⁻³, and a rough overlap density 3/(4πR³) = 1.3×10²⁰ cm⁻³, or about 1.7×10²⁰ cm⁻³ if the 300 K radius of the induced charge replaces R (about 5×10¹⁹ cm⁻³ with its first-order T = 0 radius). The model also omits screening of the LO field by other carriers. For these inputs the plasma frequency reaches the LO frequency near 4×10¹⁹ cm⁻³, and the Debye length computed with ε∞ falls to the 1.12 nm radius near 8×10¹⁸ cm⁻³. A strongly reduced conducting filament may violate all of these conditions.

The remaining question is collapse onto one cell. In units of ħω, static polarization gains at most √2αk_cℓ/π, or 0.60 eV, the value for a point charge, while filling all wave vectors up to k_c costs 3(k_cℓ)²/10, or 2.73 eV. Within this model the collapsed state is unfavourable. The cost extrapolates a parabolic band across the whole zone, and the gain omits short-range distortion around a titanium ion. The estimate therefore cannot exclude small polarons in real TiO₂; if they form, −161 meV is not their energy. Electrons self-trapped on titanium sites are in fact reported in rutile, so −161 meV describes only the large-polaron state of this model.

Table of computed values

```
QUADRATURE (relative errors)
nodes: 240
mapped panels, v=w: 1.1e-16
plain Gauss in u, same nodes: 1.3e-02
mapped panels, v=900, w=1: 3.6e-16
cosh difference at u=1e-10: 4.5e-07
stable product at u=1e-10: 4.7e-17
ZERO TEMPERATURE (LO units): alpha v w E weak strong
   1   3.1096  2.8707   -1.0130   -1.0123   -2.9355
   3   3.4213  2.5603   -3.1333   -3.1111   -3.7844
   5   4.0343  2.1400   -5.4401   -5.3086   -5.4820
   7   5.8099  1.6037   -8.1127   -7.6049   -8.0285
   9   9.8502  1.2823  -11.4858  -10.0000  -11.4238
  15  30.0822  1.0763  -26.7249  -17.7778  -26.7027
WEAK LIMIT
alpha^2 coefficient, extrapolated: 0.0123456
1/81: 0.0123457
fourth-order perturbation: 0.0159
w limit: 3.0000; (v-w)/alpha limit: 0.2222
STRONG LIMIT
constant, extrapolated: -2.8294 LO units
-3 ln2 - 3/4: -2.8294 LO units
w limit: 1.0000; v shift: -1.7726
1/(3 pi): 0.10610; Pekar: 0.10851
RUTILE TiO2, ROUGH INPUTS
eps_inf 7, eps_0 120, mass 0.8 m_e
LO energy: 100 meV
cell edges: 0.46, 0.30 nm
alpha: 1.4035; length unit: 0.9760 nm
T=0: v 3.1606, w 2.8143, E -1.42975 LO units
T=0 energy: -143.0 meV
300 K: beta 3.8682, v 3.0145, w 2.4984
300 K free energy: -1.61149 LO units
300 K free energy: -161.1 meV
300 K first order in alpha: -1.57319 LO units
300 K derivative-free search: -1.61149 LO units
400 K free energy: -172.2 meV
300 K trial radius: 1.23 nm
NEGLECTED EFFECTS
coupling beyond lattice cutoff: 9.4 %
300 K, mass 0.6 m_e: -139.1 meV
300 K, mass 1.2 m_e: -198.6 meV
300 K, LO energy 50 meV: -140.1 meV
0.1 MV/cm across radius: 12.3 meV
1 MV/cm across radius: 123 meV
overlap density: 1.3e+20 cm^-3
band density of states, 300 K: 1.8e+19 cm^-3
one-cell polarization gain: 0.60 eV
one-cell kinetic cost: 2.73 eV
```
